# Why the anti-Stokes to Stokes ratio is not a bare Boltzmann factor: a program that tests the result

```python
"""Anti-Stokes/Stokes Raman thermometry: what the bare exponential leaves out.

Result under test, for photon counts in backscattering:
    I_A / I_S = C * exp(-h c W / k T),   C = C_freq * C_res * C_depth
    1 / T_app = 1 / T - (k / h c W) * ln C
W: phonon wavenumber; T: true temperature; T_app: temperature read from
the bare exponential.  C_freq: cubed ratio of scattered wavenumbers;
C_res: ratio of squared Raman amplitudes near one electronic level;
C_depth: ratio of the depths from which the two lines are collected.
Wavenumbers are in cm^-1, lengths in micrometres, temperatures in K.
The independent side uses dipole fields, a diagonalized vibronic
Hamiltonian with thermal sums, depth quadrature and root searches.
"""
import numpy as np
import sympy as sp
from scipy.constants import h, c, k
from scipy.integrate import quad
from scipy.optimize import brentq

HC_OVER_K = 100.0 * h * c / k      # cm K
TEMP = 300.0
PHONON = 500.0
LASER = 20000.0
LEVEL = 22000.0
WIDTH = 600.0                     # half-width in the amplitude denominator
ALPHA_PEAK = 10.0                 # absorption at LEVEL, per micrometre
FILM = 0.1                        # film thickness
WEAK, STRONG = 0.01, 0.8          # dimensionless phonon displacements


# ---------- derived formulas ----------
def alpha(nu):
    return (ALPHA_PEAK * nu / LEVEL * WIDTH**2
            / ((nu - LEVEL)**2 + WIDTH**2))


def depth_formula(attenuation, thickness=np.inf):
    return (1.0 - np.exp(-attenuation * thickness)) / attenuation


def factors(laser, phonon, thickness=np.inf):
    stokes, anti = laser - phonon, laser + phonon
    c_freq = (anti / stokes)**3
    c_res = (((LEVEL - stokes)**2 + WIDTH**2)
             / ((LEVEL - anti)**2 + WIDTH**2))
    c_depth = (depth_formula(alpha(laser) + alpha(anti), thickness)
               / depth_formula(alpha(laser) + alpha(stokes), thickness))
    return c_freq, c_res, c_depth


def apparent_temperature(factor, phonon=PHONON, temp=TEMP):
    return 1.0 / (1.0 / temp - np.log(factor) / (HC_OVER_K * phonon))


# ---------- independent calculation: radiated power ----------
def make_dipole_power():
    x, y, z = sp.symbols("x y z", real=True)
    w = sp.symbols("w", positive=True)
    r = sp.sqrt(x**2 + y**2 + z**2)

    def curl(f):
        return [sp.diff(f[2], y) - sp.diff(f[1], z),
                sp.diff(f[0], z) - sp.diff(f[2], x),
                sp.diff(f[1], x) - sp.diff(f[0], y)]

    potential = [sp.Integer(0), sp.Integer(0),
                 -sp.I * w * sp.exp(sp.I * w * r) / r]
    magnetic = curl(potential)
    electric = [sp.I / w * comp for comp in curl(magnetic)]
    fields = sp.lambdify((x, y, z, w), electric + magnetic, "numpy")
    nodes, weights = np.polynomial.legendre.leggauss(16)
    radius = 1.3

    def power(freq):
        total = 0.0
        for cos_t, weight in zip(nodes, weights):
            sin_t = np.sqrt(1.0 - cos_t**2)
            vals = np.array(fields(radius * sin_t, 0.0,
                                   radius * cos_t, freq), dtype=complex)
            flux = 0.5 * np.cross(vals[:3], vals[3:].conj()).real
            total += weight * (flux[0] * sin_t + flux[2] * cos_t)
        return 2.0 * np.pi * radius**2 * total

    return power


dipole_power = make_dipole_power()

# ---------- independent calculation: vibronic scattering ----------
BASIS, LEVELS = 90, 60


def excited_states(coupling):
    n = np.arange(BASIS)
    ham = np.diag(LEVEL + PHONON * n)
    hop = coupling * PHONON * np.sqrt(n[1:])
    ham = ham + np.diag(hop, 1) + np.diag(hop, -1)
    return np.linalg.eigh(ham)


STATES = {g: excited_states(g) for g in (WEAK, STRONG)}


def populations(temp):
    weights = np.exp(-HC_OVER_K * PHONON * np.arange(LEVELS) / temp)
    return weights / weights.sum()


def vibronic_strength(laser, step, coupling=WEAK, temp=TEMP,
                      antiresonant=False):
    """Thermal sum of |amplitude|^2; step=+1 Stokes, -1 anti-Stokes."""
    energy, vec = STATES[coupling]
    scattered = laser - step * PHONON
    total = 0.0
    for n, pop in enumerate(populations(temp)):
        if n + step < 0:
            continue
        overlap = vec[n + step] * vec[n]
        gap = energy - n * PHONON
        amp = np.sum(overlap / (gap - laser - 1j * WIDTH))
        if antiresonant:
            amp += np.sum(overlap / (gap + scattered))
        total += pop * abs(amp)**2
    return total


def vibronic_absorption(nu):
    energy, vec = STATES[WEAK]
    total = 0.0
    for n, pop in enumerate(populations(TEMP)):
        resolvent = vec[n]**2 / (energy - n * PHONON - nu - 1j * WIDTH)
        total += pop * np.sum(resolvent).imag
    return nu * total


def depth_quadrature(attenuation, thickness=np.inf):
    end = min(thickness, 40.0 / attenuation)
    return quad(lambda z: np.exp(-attenuation * z), 0.0, end,
                epsabs=1e-12, epsrel=1e-10)[0]


def simulated_counts(laser, step, coupling=WEAK, temp=TEMP,
                     thickness=np.inf):
    """Photon counts at fixed incident power, common constants dropped."""
    scattered = laser - step * PHONON
    photons = dipole_power(scattered / LASER) / scattered
    return (photons * vibronic_strength(laser, step, coupling, temp)
            * depth_quadrature(alpha(laser) + alpha(scattered), thickness))


def simulated_ratio(laser=LASER, temp=TEMP, thickness=np.inf):
    return (simulated_counts(laser, -1, temp=temp, thickness=thickness)
            / simulated_counts(laser, 1, temp=temp, thickness=thickness))


def read_bare_exponential(ratio):
    return brentq(lambda t: np.exp(-HC_OVER_K * PHONON / t) - ratio,
                  20.0, 20000.0)


# ---------- tests ----------
STOKES, ANTI = LASER - PHONON, LASER + PHONON
boltzmann = np.exp(-HC_OVER_K * PHONON / TEMP)
c_freq, c_res, c_depth = factors(LASER, PHONON)
c_total = c_freq * c_res * c_depth

power_ratio = dipole_power(ANTI / LASER) / dipole_power(STOKES / LASER)
assert np.isclose(power_ratio, (ANTI / STOKES)**4, rtol=1e-8)
assert np.isclose(power_ratio * STOKES / ANTI, c_freq, rtol=1e-8)

# Formula is leading order in coupling; residual terms are of order WEAK^2.
vib_ratio = vibronic_strength(LASER, -1) / vibronic_strength(LASER, 1)
assert np.isclose(vib_ratio, c_res * boltzmann, rtol=1e-3)
vib_full = (vibronic_strength(LASER, -1, antiresonant=True)
            / vibronic_strength(LASER, 1, antiresonant=True))
antires_change = vib_full / vib_ratio - 1.0
assert abs(antires_change) < 0.01

for nu in (STOKES, ANTI):
    assert np.isclose(vibronic_absorption(nu) / vibronic_absorption(LASER),
                      alpha(nu) / alpha(LASER), rtol=1e-3)
for thickness in (np.inf, FILM):
    for nu in (STOKES, ANTI):
        att = alpha(LASER) + alpha(nu)
        assert np.isclose(depth_quadrature(att, thickness),
                          depth_formula(att, thickness), rtol=1e-7)

# Whole chain: simulated ratio, then a root search for the naive reading.
HIGH_LASER = 24000.0
cases = {}
for name, laser, thickness in (("thick", LASER, np.inf),
                               ("film", LASER, FILM),
                               ("above", HIGH_LASER, np.inf)):
    predicted = apparent_temperature(
        np.prod(factors(laser, PHONON, thickness)))
    found = read_bare_exponential(simulated_ratio(laser, TEMP, thickness))
    assert np.isclose(found, predicted, rtol=1e-3)
    cases[name] = found
assert cases["above"] < TEMP < cases["thick"] < cases["film"]

measured = simulated_ratio()
corrected = read_bare_exponential(measured / c_total)
assert np.isclose(corrected, TEMP, rtol=1e-3)

diverging_temp = HC_OVER_K * PHONON / np.log(c_total)
assert np.isclose(simulated_ratio(temp=diverging_temp), 1.0, rtol=2e-3)

# Limit of small phonon wavenumber; absorption halves the resonance slope.
detuning = LEVEL - LASER
res_slope = 2.0 * detuning / (detuning**2 + WIDTH**2)
limit_temp = 1.0 / (1.0 / TEMP - 2.0 / HC_OVER_K
                    * (2.5 / LASER + 0.5 * res_slope))
small = 5.0
small_temp = apparent_temperature(np.prod(factors(LASER, small)), small)
assert np.isclose(small_temp, limit_temp, rtol=1e-4)

# Time-reversed partners at strong coupling.
partner_ratio = (simulated_counts(LASER, -1, STRONG)
                 / simulated_counts(ANTI, 1, STRONG))
partner_factor = (ANTI / LASER)**3
partner_temp = read_bare_exponential(partner_ratio / partner_factor)
assert np.isclose(partner_temp, TEMP, rtol=1e-6)
strong_res = (vibronic_strength(LASER, -1, STRONG)
              / vibronic_strength(LASER, 1, STRONG) / boltzmann)

# ---------- worked example ----------
print(f"true temperature: {TEMP:.1f} K")
print(f"phonon wavenumber: {PHONON:.1f} cm^-1")
print(f"laser wavenumber: {LASER:.1f} cm^-1")
print(f"Stokes, anti-Stokes: {STOKES:.1f}, {ANTI:.1f} cm^-1")
print(f"electronic level, half-width: {LEVEL:.1f}, {WIDTH:.1f} cm^-1")
print(f"peak absorption: {ALPHA_PEAK:.2f} um^-1")
print(f"hc/k: {HC_OVER_K:.6f} cm K")
print(f"hcW/kT: {HC_OVER_K * PHONON / TEMP:.5f} (no unit)")
print(f"bare exponential: {boltzmann:.5f} (no unit)")
print(f"absorption at laser: {alpha(LASER):.4f} um^-1")
print(f"absorption at Stokes: {alpha(STOKES):.4f} um^-1")
print(f"absorption at anti-Stokes: {alpha(ANTI):.4f} um^-1")
for label, nu in (("Stokes", STOKES), ("anti-Stokes", ANTI)):
    depth = depth_formula(alpha(LASER) + alpha(nu))
    print(f"collection depth, {label}: {depth:.4f} um")
for label, value in (("frequency, counts", c_freq),
                     ("frequency, power", (ANTI / STOKES)**4),
                     ("resonance", c_res), ("depth", c_depth),
                     ("all three, counts", c_total)):
    print(f"factor {label}: {value:.4f}; ln: {np.log(value):.4f};"
          f" T_app: {apparent_temperature(value):.1f} K")
print(f"simulated measured ratio: {measured:.5f} (no unit)")
print(f"T_app from simulated ratio: {cases['thick']:.1f} K")
print(f"temperature after correction: {corrected:.1f} K")
print(f"T at which T_app diverges: {diverging_temp:.0f} K")
one_percent = 0.01 * TEMP**2 / (HC_OVER_K * PHONON)
print(f"small-bias shift per 1% in C: {one_percent:.2f} K")
print(f"antiresonant change of ratio: {100 * antires_change:.3f} %")
print(f"film thickness: {FILM:.2f} um")
print(f"film depth factor: {factors(LASER, PHONON, FILM)[2]:.4f} (no unit)")
print(f"film T_app: {cases['film']:.1f} K")
print(f"laser above resonance: {HIGH_LASER:.1f} cm^-1")
high = factors(HIGH_LASER, PHONON)
print("its factors frequency, resonance, depth: "
      + ", ".join(f"{value:.4f}" for value in high) + " (no unit)")
print(f"its total factor: {np.prod(high):.4f} (no unit)")
print(f"its T_app: {cases['above']:.1f} K")
for phonon in (100.0, 500.0, 1000.0):
    parts = factors(LASER, phonon)
    only_freq = apparent_temperature(parts[0], phonon)
    combined = apparent_temperature(np.prod(parts), phonon)
    print(f"phonon {phonon:.0f} cm^-1: T_app frequency only"
          f" {only_freq:.1f} K, all {combined:.1f} K")
print(f"resonance slope r: {res_slope:.4e} cm")
print(f"small-phonon limit of T_app, all: {limit_temp:.1f} K")
print(f"weak, strong displacement: {WEAK:.2f}, {STRONG:.2f} (no unit)")
print(f"resonance factor at strong coupling: {strong_res:.4f} (no unit)")
print(f"two-laser ratio: {partner_ratio:.5f} (no unit)")
print(f"two-laser frequency factor: {partner_factor:.4f} (no unit)")
print("two-laser T before frequency correction: "
      f"{read_bare_exponential(partner_ratio):.1f} K")
print(f"two-laser T after correction: {partner_temp:.1f} K")
print("no test failed")
```

Output:

```
true temperature: 300.0 K
phonon wavenumber: 500.0 cm^-1
laser wavenumber: 20000.0 cm^-1
Stokes, anti-Stokes: 19500.0, 20500.0 cm^-1
electronic level, half-width: 22000.0, 600.0 cm^-1
peak absorption: 10.00 um^-1
hc/k: 1.438777 cm K
hcW/kT: 2.39796 (no unit)
bare exponential: 0.09090 (no unit)
absorption at laser: 0.7506 um^-1
absorption at Stokes: 0.4827 um^-1
absorption at anti-Stokes: 1.2853 um^-1
collection depth, Stokes: 0.8108 um
collection depth, anti-Stokes: 0.4912 um
factor frequency, counts: 1.1619; ln: 0.1500; T_app: 320.0 K
factor frequency, power: 1.2215; ln: 0.2000; T_app: 327.3 K
factor resonance: 2.5326; ln: 0.9292; T_app: 489.8 K
factor depth: 0.6058; ln: -0.5012; T_app: 248.1 K
factor all three, counts: 1.7826; ln: 0.5781; T_app: 395.3 K
simulated measured ratio: 0.16205 (no unit)
T_app from simulated ratio: 395.3 K
temperature after correction: 300.0 K
T at which T_app diverges: 1244 K
small-bias shift per 1% in C: 1.25 K
antiresonant change of ratio: -0.236 %
film thickness: 0.10 um
film depth factor: 0.9617 (no unit)
film T_app: 529.9 K
laser above resonance: 24000.0 cm^-1
its factors frequency, resonance, depth: 1.1332, 0.3949, 1.5751 (no unit)
its total factor: 0.7048 (no unit)
its T_app: 261.8 K
phonon 100 cm^-1: T_app frequency only 320.0 K, all 396.5 K
phonon 500 cm^-1: T_app frequency only 320.0 K, all 395.3 K
phonon 1000 cm^-1: T_app frequency only 320.0 K, all 391.6 K
resonance slope r: 9.1743e-04 cm
small-phonon limit of T_app, all: 396.5 K
weak, strong displacement: 0.01, 0.80 (no unit)
resonance factor at strong coupling: 2.7036 (no unit)
two-laser ratio: 0.09789 (no unit)
two-laser frequency factor: 1.0769 (no unit)
two-laser T before frequency correction: 309.6 K
two-laser T after correction: 300.0 K
no test failed
```
